# The Landau distribution of energy loss in a thin absorber

## Premises common to both routes

**The quantity sought.** A spinless particle of charge $ze$, speed $v=\beta c$ and Lorentz factor $\gamma$ crosses a thickness $x$ of matter with $N$ atoms or molecules per unit volume, each holding $Z$ electrons of mass $m$. We seek the probability density $f(\Delta)$ of its total energy loss $\Delta$. Collisions are assumed independent and the speed constant, so the mean number $w(T)\,dT$ of collisions per unit length with energy transfer in $dT$ is the same at every depth. The particle's mass is taken much larger than $\gamma m$, which makes the largest transfer $T_{\max}=2mc^2\beta^2\gamma^2$. Units are Gaussian (in SI, replace $e^2$ by $e^2/4\pi\varepsilon_0$). Angle brackets denote averages, $\gamma_E$ is Euler's constant, and logarithms take their principal value.

**What $\xi$ means.** Choose a dividing energy $T_c$ far above the electron binding energies and far below $T_{\max}$. Transfers above $T_c$ are called hard and are treated as first-Born collisions with free electrons at rest:

$$x\,w(T)=\frac{\xi}{T^2}\left(1-\beta^2\frac{T}{T_{\max}}\right),\qquad \xi=\frac{2\pi NZz^2e^4x}{mv^2}.\tag{1}$$

Both routes replace (1) by $\xi/T^2$ on the whole range $T_c<T<\infty$. The mean number of transfers above $T$ is then $\xi/T$. For $\xi>T_c$, therefore, $\xi$ is the transfer that is exceeded once per crossing on average.

**The price of that replacement.** It adds independent collisions, below and above $T_{\max}$, whose mean number is

$$q=\frac{\xi}{T_{\max}}\left[1+\beta^2\ln\frac{T_{\max}}{T_c}\right].\tag{2}$$

The chance that any of them occurs is at most $q$, so no probability changes by more than $q$.

**Where the atom enters.** Transfers below $T_c$ are called soft. For their mean we adopt Bethe's restricted-loss formula, valid in first Born approximation for a particle much faster than the bound electrons:

$$x\int_0^{T_c}Tw\,dT=\xi\left[\ln\frac{2mc^2\beta^2\gamma^2T_c}{I^2}-\beta^2-\delta\right]=\xi\ln\frac{T_c}{T_0}.\tag{3}$$

Here $I$ is the mean excitation energy and $\delta$ the density-effect correction. The energy $T_0=I^2e^{\beta^2+\delta}/(2mc^2\beta^2\gamma^2)$ is an abbreviation, not a threshold of the spectrum.

**How much the soft loss fluctuates.** By Campbell's theorem, a sum over independent collisions has mean $x\int Tw\,dT$ and variance $x\int T^2w\,dT$. Since $T^2\le T_cT$ for soft transfers, their variance obeys $\sigma^2\le T_c\,\xi\ln(T_c/T_0)$. Both routes work in the limit

$$q\ll1,\qquad a=\frac{T_c}{\xi}\ll1,\qquad \eta=a\ln\frac{T_c}{T_0}\ll1,\tag{4}$$

in which $\sigma^2/\xi^2\le\eta$ is small. With $T_c\gg I$, these conditions imply $I\ll\xi\ll T_{\max}$.

## Route 1: the transport equation

**Gain and loss.** In a step $dx$, particles reach the loss $\Delta$ from $\Delta-T$ and leave it by any collision:

$$\frac{\partial f}{\partial x}=\int_0^\infty w(T)\,[f(\Delta-T)-f(\Delta)]\,dT.$$

At $x=0$ all the probability sits at $\Delta=0$, and $f$ vanishes for negative $\Delta$. The Laplace transform $F(p)=\int_0^\infty e^{-p\Delta}f\,d\Delta$ turns the shift by $T$ into a factor $e^{-pT}$. Thus $\partial F/\partial x=-F\int w\,(1-e^{-pT})\,dT$ with $F=1$ at $x=0$, and

$$\ln F=-x\int_0^\infty w(T)\,(1-e^{-pT})\,dT.\tag{5}$$

**The soft part is linearised.** For $\operatorname{Re}p\ge0$, the difference between $1-e^{-pT}$ and $pT$ is at most $|pT|^2/2$ in modulus. By (3), soft collisions contribute $-p\xi\ln(T_c/T_0)$ to $\ln F$, with an error of at most $|p|^2\sigma^2/2$.

**The hard part is integrated by parts.** With the exponential integral $E_1(y)=-\gamma_E-\ln y+O(y)$,

$$\int_{T_c}^\infty\frac{1-e^{-pT}}{T^2}\,dT=\frac{1-e^{-pT_c}}{T_c}+pE_1(pT_c)=p\,[1-\gamma_E-\ln(pT_c)]+O(p^2T_c).$$

The 1 in the bracket comes from the boundary term.

**Why the dividing energy drops out.** The two parts contain $\ln T_c$ with opposite signs. Adding them and putting $s=p\xi$ gives

$$\ln F=s\ln s-s\left[\ln\frac{\xi}{T_0}+1-\gamma_E\right],\tag{6}$$

where the dropped terms are of order $(a+\eta)|s|^2$. The bracket is a shift of $\Delta/\xi$. Laplace inversion along a line $\operatorname{Re}s=s_0>0$ yields $f=\varphi(\lambda)/\xi$, with

$$\varphi(\lambda)=\frac1{2\pi i}\int_{s_0-i\infty}^{s_0+i\infty}e^{s\ln s+\lambda s}\,ds,\qquad \lambda=\frac\Delta\xi-\ln\frac\xi{T_0}-1+\gamma_E.\tag{7}$$

**A real form.** The integrand decays exponentially on large arcs to the left of the line, so the contour can be folded around the negative real axis. On its two banks $s=te^{\pm i\pi}$ and $s\ln s=-t\ln t\mp i\pi t$. Their difference gives

$$\varphi(\lambda)=\frac1\pi\int_0^\infty e^{-t\ln t-\lambda t}\sin\pi t\,dt.\tag{8}$$

## Route 2: scaling and the largest collision

**One random variable serves for all thicknesses.** Measure transfers as $u=T/\xi$. The hard collisions form a Poisson process with mean number $du/u^2$ in $du$, for $u>a$. Define

$$Y_a=\sum_{u_i>a}u_i-\ln\frac1a.$$

Lowering $a$ to $a'$ adds an independent term with mean $\int_{a'}^a du/u-\ln(a/a')=0$ and variance $\int_{a'}^a du=a-a'$. Hence $Y_a$ converges as $a\to0$ to a variable $Y$ whose distribution contains no parameter, and $\langle(Y-Y_a)^2\rangle=a$. Adding the mean soft loss (3) to the hard loss $\xi[Y_a+\ln(\xi/T_c)]$ gives

$$\frac\Delta\xi=Y+\ln\frac{\xi}{T_0},\tag{9}$$

up to an error whose mean square is at most $a+\eta$.

**Stacking layers.** Superpose the collisions of $n$ identical, independent layers. Their mean number in $du$ is $n\,du/u^2$, which describes the original process with every $u$ multiplied by $n$. The threshold $a$ corresponds to $a/n$ before that multiplication. The summed hard loss, $\sum_l Y_a^{(l)}+n\ln(1/a)$, is therefore distributed as $n[Y_{a/n}+\ln(n/a)]$. Letting $a\to0$, we obtain the equality in distribution

$$Y^{(1)}+\dots+Y^{(n)}\overset{d}{=}nY+n\ln n.\tag{10}$$

**Stacking fixes the shape up to one constant.** For $k>0$ let $\chi(k)=\langle e^{ikY}\rangle$. Equation (10) reads $\chi(k)^n=\chi(nk)\,e^{ikn\ln n}$. The function $\chi$ has no zero, because $|\chi(k)|=|\chi(k/n)|^n$ and $\chi(k/n)\to1$. It can thus be written $e^{g(k)}$ with $g$ continuous and $g(0)=0$, and

$$n\,g(k)=g(nk)+ikn\ln n.$$

It follows that $h(k)=g(k)/k+i\ln k$ satisfies $h(nk)=h(k)$ for every positive integer $n$. Then $h$ has one value on all positive rationals, and by continuity it is a complex constant $C$:

$$g(k)=-ik\ln k+Ck.\tag{11}$$

**Separating the largest collision.** Let $U$ be the largest $u_i$. The probability that no collision exceeds $u$ is $e^{-1/u}$, so $V=1/U$ has the density $e^{-V}$. Given $U$, the other collisions form the same Poisson process restricted to $u<U$. The remainder $R=Y-U$ then has conditional mean $\ln(U/a)-\ln(1/a)=\ln U$ and conditional variance $U$. Consequently $\langle|R|\rangle\le\langle|\ln U|\rangle+\langle\sqrt U\rangle$ is finite, and

$$\langle R\rangle=-\int_0^\infty e^{-V}\ln V\,dV=\gamma_E.$$

**The largest collision fixes the constant.** Since $|e^{ikR}-1|\le k|R|$, dominated convergence gives $\chi(k)=\langle e^{ikU}\rangle+ik\gamma_E+o(k)$ at small $k$. This step does not require $R$ and $U$ to be independent. The integral representation and the series of the modified Bessel function $K_1$ give, for $\operatorname{Re}s\ge0$,

$$\langle e^{-sU}\rangle=\int_0^\infty e^{-V-s/V}dV=2\sqrt s\,K_1(2\sqrt s)=1+s(\ln s+2\gamma_E-1)+o(s).$$

Put $s=-ik$, so that $\ln s=\ln k-i\pi/2$. Then

$$\chi(k)=1-ik\ln k-\frac{\pi k}2+ik(1-\gamma_E)+o(k),$$

and comparison with (11) gives $C=-\pi/2+i(1-\gamma_E)$.

**The two routes meet.** The variable $Y-1+\gamma_E$ has the characteristic function $e^{-\pi k/2-ik\ln k}$, and by (9) it is the $\lambda$ of (7). Negative $k$ contributes the complex conjugate, so Fourier inversion gives

$$\varphi(\lambda)=\frac1\pi\int_0^\infty e^{-\pi k/2}\cos(k\ln k+\lambda k)\,dk.\tag{12}$$

This is (7) with its contour moved to the imaginary axis, $s=\pm ik$.

## Peak and width

**Where the two constants come from.** Solving $\varphi'=0$ numerically, with either (8) or (12), gives the maximum at $\lambda_p=$ −0.2228, of height 0.1807. Half that height is reached at $\lambda_-=$ −1.587 and $\lambda_+=$ 2.432. Inserting $T_0$ into the definition of $\lambda$ gives the most probable loss and the full width at half maximum:

$$\Delta_p=\xi\left[\ln\frac{2mc^2\beta^2\gamma^2}{I}+\ln\frac\xi I+j-\beta^2-\delta\right],\qquad \mathrm{FWHM}=(\lambda_+-\lambda_-)\,\xi.\tag{13}$$

Here $j=1-\gamma_E+\lambda_p=$ 0.200, and the width is 4.02 $\xi$.

**Peaks do not add.** Since $\xi\propto x$, equation (13) gives $\Delta_p(2x)=2\Delta_p(x)+2\xi(x)\ln2$. The excess is the shift in (10) for $n=2$.

**The mean has to come from (1).** At large $\lambda$ the integral (8) is governed by small $t$, where $\sin\pi t\simeq\pi t$, and so $\varphi\simeq1/\lambda^2$. The density $\varphi$ therefore has no finite mean. With the original spectrum, (1) and (3) give $\langle\Delta\rangle=\xi[\ln(T_{\max}/T_0)-\beta^2]$ for $T_c\ll T_{\max}$.

## What each route assumes

**Both** assume independent collisions, constant speed, the hard spectrum (1), the soft mean (3) and the limit (4). Their agreement checks the function $\varphi$ and the shift $1-\gamma_E$. It does not test these shared premises.

**Route 1** needs no particular spectrum up to (5). The $1/T^2$ law and the small parameters $a$ and $\eta$ enter afterwards, as an expansion of the transform at fixed $s$. By Lévy's continuity theorem, convergence on the imaginary $s$ axis implies convergence of the distribution. Where the expansion is not justified, (5) can still be inverted as it stands.

**Route 2** uses neither the transport equation nor the integral (5). It assumes the $1/T^2$ law from its first step, because that power makes an $n$-fold collision rate equivalent to an $n$-fold energy scale. Its error is controlled in mean square. A retained binding energy or upper cutoff would introduce a second scale and spoil (10), so this route yields the limiting shape without corrections.

## A gas layer with $\xi$ near $I$

**A spectrum that keeps the soft fluctuations.** Assume the model

$$x\,w(T)=\frac\xi{T^2}\left[1-\left(1+\frac TI\right)e^{-T/I}\right]+\frac{\xi B}{I^2}e^{-T/I},\qquad B=\ln\frac I{T_0}+1-\gamma_E.$$

It tends to $\xi/T^2$ for $T\gg I$. Its first moment up to $T_c\gg I$ is $\xi[\ln(T_c/I)+\gamma_E-1+B]$, which reproduces (3). The first term equals $\xi\int_0^{1/I}\mu e^{-\mu T}d\mu$, so (5) is elementary:

$$\ln F=-\xi p\ln\left(1+\frac1{pI}\right)-\frac{\xi pB}{1+pI}.$$

With $r=I/\xi$ and $\lambda$ defined as in (7),

$$\ln\langle e^{-s\lambda}\rangle=s\ln s-s\ln(1+rs)+\frac{Brs^2}{1+rs}=s\ln s+(B-1)\,rs^2+O(r^2s^3).\tag{14}$$

The leading correction is a convolution with a Gaussian of variance $2(B-1)r$ in $\lambda$. In this model the quantity that must be small is thus $I/\xi$ multiplied by $2(B-1)$.

**Two absorbers.** Take $z=$ 1 and $\beta\gamma=$ 3, and assume $\delta=$ 0. The first absorber is 1 cm of a model CO₂ process gas: an ideal gas at 300 K and 100 kPa, with 22 electrons per molecule and an assumed $I$ of 90 eV. The second is a model semiconductor slab 1 mm thick, with an assumed electron density of 7 × 10²³ cm⁻³ and an assumed $I$ of 170 eV. All results below belong to these models.

The probability of no collision is $e^{-(B+1)/r}$, which is 1.8 × 10⁻⁹ for the gas and smaller for the slab. The peak and width of the remaining, continuous part follow from numerical inversion of the unexpanded form of (14).

| Quantity | Model gas | Model slab |
|---|---|---|
| $\xi$ (keV) | 0.150 | 19.8 |
| $\xi/I$ | 1.67 | 117 |
| $2(B-1)r$ | 12.0 | 0.162 |
| Upper bound on $q$, from (2) at $T_c=I$ | 1.86 × 10⁻⁴ | 0.0233 |
| $\Delta_p$ from (13) (keV) | 1.71 | 297 |
| $\Delta_p$ from (14) (keV) | 1.79 | 298 |
| FWHM from (13) (keV) | 0.605 | 79.7 |
| FWHM from (14) (keV) | 1.54 | 82.8 |

**Which premise fails.** In the slab the model's width exceeds the Landau width by 3.9 percent. In the gas $q$ is smaller still, but $\xi$ is less than $2I$, so no $T_c$ satisfies $I\ll T_c\ll\xi$. The soft collisions then cannot be replaced by their mean, a step that both routes take, and the model's peak is 2.6 times as wide as (13) predicts.